# Net donor activation of aluminium sheets in zinc oxide: test program

```python
"""Result under test: Al sheets of areal density S, spaced s apart in ZnO,
with mean electron density n, give a net yield eta = n*s/S electrons per Al.
With other donors N_D and acceptors N_A the active fraction is
f = (n + N_A - N_D)*s/S.  Each active Al gives one electron.
Internal units: nm, eV, elementary charges; 1 nm^-3 = 1e21 cm^-3,
1 nm^-2 = 1e14 cm^-2.  Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ndtr

S, s, n = 3.5, 4.0, 0.25
sheets = 10
thickness = sheets * s
mass, permittivity, temperature = 0.28, 8.5, 300.0
mobility = 30.0
N_Al = S / s
eta = n * s / S

# Count Al atoms directly in windows cut from a long stack of smeared sheets.
positions = s * (np.arange(-30, 60) + 0.5)


def atoms_in_window(start, length, spread):
    upper = ndtr((start + length - positions) / spread)
    lower = ndtr((start - positions) / spread)
    return S * np.sum(upper - lower)


for spread in (0.05, 0.2, 0.6):
    for start in np.linspace(0, s, 17):
        counted = atoms_in_window(start, thickness, spread)
        assert abs(n * thickness / counted - eta) < 1e-9
        for length in (9.3, 22.1, 37.7):
            density = atoms_in_window(start, length, spread) / length
            assert abs(density - N_Al) <= S / length + 1e-9

# Degenerate electron gas: density = gas_factor * (Fermi energy)^(3/2).
hbar2_over_2m0 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18


def gas_factor(m):
    return (m / hbar2_over_2m0)**1.5 / (3 * np.pi**2)


A = gas_factor(mass)
fermi = (n / A)**(2 / 3)
fermi_heavy = (n / gas_factor(0.40))**(2 / 3)
k_fermi = (3 * np.pi**2 * n)**(1 / 3)
coupling = const.e / (const.epsilon_0 * permittivity) * 1e9
screening = np.sqrt(2 * fermi / (3 * n * coupling))
kT = const.k * temperature / const.e
bohr = const.physical_constants["Bohr radius"][0] * 1e9
donor_radius = bohr * permittivity / mass
mott = n**(1 / 3) * donor_radius
assert fermi > 5 * kT and mott > 0.25

# Thomas-Fermi-Poisson film; u is Fermi level minus conduction-band edge.
cells = 4000
h = thickness / cells
z = (np.arange(cells) + 0.5) * h


def sheet_donors(active_per_area, spread):
    profile = np.zeros(cells)
    for center in positions:
        profile += np.exp(-0.5 * ((z - center) / spread)**2)
    return active_per_area * profile / (spread * np.sqrt(2 * np.pi))


def electron_profile(fixed_charge, factor=A, surface_u=None):
    u = np.full(cells, (np.mean(fixed_charge) / factor)**(2 / 3))
    for _ in range(100):
        positive = np.maximum(u, 0)
        electrons = factor * positive**1.5
        slope = np.diff(u) / h
        curvature = np.zeros(cells)
        curvature[:-1] += slope / h
        curvature[1:] -= slope / h
        diagonal = coupling * 1.5 * factor * np.sqrt(positive)
        diagonal += 2 / h**2
        diagonal[[0, -1]] -= 1 / h**2
        if surface_u is not None:
            curvature[0] -= 2 * (u[0] - surface_u) / h**2
            diagonal[0] += 2 / h**2
        residual = curvature - coupling * (electrons - fixed_charge)
        bands = np.full((3, cells), -1 / h**2)
        bands[1] = diagonal
        change = solve_banded((1, 1), bands, residual)
        u += change
        if np.max(np.abs(change)) < 1e-8:
            return factor * np.maximum(u, 0)**1.5
    raise RuntimeError("film solution did not converge")


# Screening, not an imposed count, must make whole interior periods neutral.
barrier = 0.30
interior = z > 3 * s
for fraction, N_D, N_A, spread in ((eta, 0, 0, 0.2), (eta, 0, 0, 0.5),
                                   (0.40, 0.03, 0.05, 0.2),
                                   (0.25, 0.05, 0.01, 0.2)):
    charge = sheet_donors(fraction * S, spread) + N_D - N_A
    mean_n = np.mean(electron_profile(charge, surface_u=-barrier)[interior])
    recovered = (mean_n + N_A - N_D) * s / S
    assert abs(recovered - fraction) < 1e-3

# Surface loss: numerical uniform film against the first integral of Poisson.
uniform = np.full(cells, n)
uniform_loss = h * np.sum(uniform - electron_profile(uniform,
                                                     surface_u=-barrier))
loss_formula = np.sqrt(2 * n * (0.6 * fermi + barrier) / coupling)
assert abs(uniform_loss / loss_formula - 1) < 0.01
donors = sheet_donors(eta * S, 0.2)
sheet_loss = h * np.sum(donors - electron_profile(donors,
                                                  surface_u=-barrier))
loss_share = sheet_loss / (n * thickness)

# Electron modulation and the quantum correction to its first harmonic.
profile = electron_profile(donors)
profile_heavy = electron_profile(donors, factor=gas_factor(0.40))
q = 2 * np.pi / s
x = q / (2 * k_fermi)
lindhard = 0.5 + (1 - x**2) / (4 * x) * np.log((1 + x) / (1 - x))


def response(k):
    return k / (q * k_fermi) * np.log(abs((q + 2 * k) / (q - 2 * k)))


response_sum = (quad(response, 0, q / 2)[0]
                + quad(response, q / 2, k_fermi)[0])
assert abs(response_sum - lindhard) < 1e-5

# Hall density from summed layer conductivity tensors at a small field.
near = np.abs((z % s) - s / 2) < 1.0
near_share = np.sum(profile[near]) / np.sum(profile)
local_mu = np.where(near, mobility / 2, mobility) * 1e-4
field = 0.5
sxx = np.sum(profile * local_mu / (1 + (local_mu * field)**2))
sxy = np.sum(profile * local_mu**2 * field / (1 + (local_mu * field)**2))
tensor_hall = field * (sxx**2 + sxy**2) / sxy / np.sum(profile)
mean_mu = near_share * 0.5 + (1 - near_share)
mean_mu2 = near_share * 0.25 + (1 - near_share)
hall_ratio = mean_mu**2 / mean_mu2
assert abs(tensor_hall - hall_ratio) < 1e-4 and hall_ratio < 1
free_path = const.hbar * k_fermi * 1e9 * mobility * 1e-4 / const.e * 1e9

# Hall factor from Fermi-Dirac averages, scattering time growing as E^(3/2).
energy = np.linspace(0, fermi + 40 * kT, 40001)


def occupation(mu):
    return 1 / (1 + np.exp((energy - mu) / kT))


def density_error(mu):
    return trapezoid(1.5 * A * np.sqrt(energy) * occupation(mu), energy) - n


chemical = brentq(density_error, 0.5 * fermi, 1.2 * fermi)
occ = occupation(chemical)
weight = energy**1.5 * occ * (1 - occ)
power = 1.5
norm = trapezoid(weight, energy)
tau1 = trapezoid(weight * energy**power, energy) / norm
tau2 = trapezoid(weight * energy**(2 * power), energy) / norm
hall_factor = tau2 / tau1**2
hall_series = 1 + np.pi**2 / 3 * power**2 * (kT / fermi)**2
# The series omits fourth-order terms, a few percent of the small correction.
assert abs((hall_factor - 1) / (hall_series - 1) - 1) < 0.10

# Input errors: linear propagation against random sampling of the ratio.
err_n, err_S, err_s = 0.10, 0.10, 0.05
relative_error = np.sqrt(err_n**2 + err_S**2 + err_s**2)
draw = np.random.default_rng(7).normal(size=(3, 400000))
sample = (eta * (1 + err_n * draw[0]) * (1 + err_s * draw[1])
          / (1 + err_S * draw[2]))
# The linear rule leaves out second-order terms of a few percent.
assert abs(np.std(sample) / (eta * relative_error) - 1) < 0.05

# Rough wurtzite lattice constants set the scale of the Al content.
a_lat, c_lat = 0.325, 0.52
plane_density = 2 / (np.sqrt(3) * a_lat**2)
cation_density = 2 * plane_density / c_lat
assert S < plane_density

background = 0.03
acceptors = 0.05
print(f"Al sheet density: {S*1e14:.2e} cm^-2")
print(f"Sheet spacing: {s:.1f} nm")
print(f"Measured electron density: {n*1e21:.2e} cm^-3")
print(f"Film thickness: {thickness:.0f} nm; sheets: {sheets}")
print(f"Mean Al density: {N_Al*1e21:.3e} cm^-3 = {N_Al:.3f} nm^-3")
print(f"Electrons per period: {n*s*1e14:.2e} cm^-2")
print(f"Net activation: {100*eta:.1f} %")
print(f"Al atoms per net electron: {1/eta:.2f}")
print(f"Rough lattice constants a, c: {a_lat:.3f}, {c_lat:.2f} nm")
print(f"Cation density: {cation_density*1e21:.2e} cm^-3")
print(f"Al per cation site: {100*N_Al/cation_density:.1f} %")
print(f"Cation plane density: {plane_density*1e14:.2e} cm^-2")
print(f"Al sheet / one cation plane: {100*S/plane_density:.0f} %")
for count in (sheets - 1, sheets + 1):
    print(f"Activation if {count} sheets in film: "
          f"{100*n*thickness/(count*S):.1f} %")
print(f"Other donors assumed: {background*1e21:.1e} cm^-3")
print(f"Active fraction with them: {100*(n-background)*s/S:.1f} %")
print(f"Acceptors assumed: {acceptors*1e21:.1e} cm^-3")
print(f"Active fraction with them: {100*(n+acceptors)*s/S:.1f} %")
print(f"Assumed errors n, S, s: {100*err_n:.0f}, {100*err_S:.0f}, "
      f"{100*err_s:.0f} %")
print(f"Relative error of activation: {100*relative_error:.0f} %")
print(f"Standard error: {100*eta*relative_error:.1f} percentage points")
print(f"Effective mass: {mass:.2f} m_e; permittivity: {permittivity:.1f}")
print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Fermi energy: {fermi:.3f} eV; ratio to kT: {fermi/kT:.1f}")
print(f"Fermi energy for mass 0.40 m_e: {fermi_heavy:.3f} eV")
print(f"Donor Bohr radius: {donor_radius:.2f} nm")
print(f"Mott product n^(1/3) a_B: {mott:.2f} (rough threshold 0.25)")
print(f"Thomas-Fermi screening length: {screening:.2f} nm")
print(f"Lindhard factor at sheet period: {lindhard:.3f}")
print("Al spread for printed profiles: 0.2 nm rms")
print(f"Electron density max, min: {profile.max()*1e21:.2e}, "
      f"{profile.min()*1e21:.2e} cm^-3")
print(f"Same for mass 0.40 m_e: {profile_heavy.max()*1e21:.2e}, "
      f"{profile_heavy.min()*1e21:.2e} cm^-3")
print(f"Electrons within 1 nm of a sheet: {100*near_share:.0f} %")
print(f"Mobility away from, near sheets: {mobility:.0f}, "
      f"{mobility/2:.0f} cm2/Vs")
print(f"Hall density / true mean: {hall_ratio:.3f}")
print(f"Activation corrected for this: {100*eta/hall_ratio:.1f} %")
print(f"Mean free path at {mobility:.0f} cm2/Vs: {free_path:.1f} nm")
print(f"Hall factor, numerical: {hall_factor:.4f}")
print(f"Hall factor, low-temperature formula: {hall_series:.4f}")
print(f"Activation corrected by Hall factor: {100*eta*hall_factor:.1f} %")
print(f"Surface band edge above Fermi level: {barrier:.2f} eV")
print(f"Uniform-film loss, numerical: {uniform_loss*1e14:.2e} cm^-2")
print(f"Uniform-film loss, formula: {loss_formula*1e14:.2e} cm^-2")
print(f"Sheeted-film loss at one surface: {sheet_loss*1e14:.2e} cm^-2")
print(f"Share of film electrons lost: {100*loss_share:.1f} %")
print(f"Activation corrected for loss: "
      f"{100*(n+sheet_loss/thickness)*s/S:.1f} %")
print("checks complete")
```

Printed output:

```
Al sheet density: 3.50e+14 cm^-2
Sheet spacing: 4.0 nm
Measured electron density: 2.50e+20 cm^-3
Film thickness: 40 nm; sheets: 10
Mean Al density: 8.750e+20 cm^-3 = 0.875 nm^-3
Electrons per period: 1.00e+14 cm^-2
Net activation: 28.6 %
Al atoms per net electron: 3.50
Rough lattice constants a, c: 0.325, 0.52 nm
Cation density: 4.20e+22 cm^-3
Al per cation site: 2.1 %
Cation plane density: 1.09e+15 cm^-2
Al sheet / one cation plane: 32 %
Activation if 9 sheets in film: 31.7 %
Activation if 11 sheets in film: 26.0 %
Other donors assumed: 3.0e+19 cm^-3
Active fraction with them: 25.1 %
Acceptors assumed: 5.0e+19 cm^-3
Active fraction with them: 34.3 %
Assumed errors n, S, s: 10, 10, 5 %
Relative error of activation: 15 %
Standard error: 4.3 percentage points
Effective mass: 0.28 m_e; permittivity: 8.5
Temperature: 300 K; kT: 0.0259 eV
Fermi energy: 0.517 eV; ratio to kT: 20.0
Fermi energy for mass 0.40 m_e: 0.362 eV
Donor Bohr radius: 1.61 nm
Mott product n^(1/3) a_B: 1.01 (rough threshold 0.25)
Thomas-Fermi screening length: 0.80 nm
Lindhard factor at sheet period: 0.944
Al spread for printed profiles: 0.2 nm rms
Electron density max, min: 5.49e+20, 1.12e+20 cm^-3
Same for mass 0.40 m_e: 6.36e+20, 8.68e+19 cm^-3
Electrons within 1 nm of a sheet: 73 %
Mobility away from, near sheets: 30, 15 cm2/Vs
Hall density / true mean: 0.891
Activation corrected for this: 32.1 %
Mean free path at 30 cm2/Vs: 3.8 nm
Hall factor, numerical: 1.0180
Hall factor, low-temperature formula: 1.0185
Activation corrected by Hall factor: 29.1 %
Surface band edge above Fermi level: 0.30 eV
Uniform-film loss, numerical: 3.79e+13 cm^-2
Uniform-film loss, formula: 3.79e+13 cm^-2
Sheeted-film loss at one surface: 2.46e+13 cm^-2
Share of film electrons lost: 2.5 %
Activation corrected for loss: 29.3 %
checks complete
```
